# Electron-gas exchange on finite k meshes: three treatments of the singularity: a numerical check

```python
"""Exchange energy of the uniform electron gas on finite k meshes.

Result under test (Hartree atomic units, energy per electron, mesh-offset
average, fixed Fermi wavenumber kF, cubic supercell side L = N a, V = L^3):
  exact value           e = -3 kF / (4 pi)
  q=0 term omitted      error = xi/(2L) - 3 xi/(4 kF L^2) + O(L^-4)
  auxiliary function    error = -3 xi/(4 kF L^2) + 2 pi alpha/L^3 + O(L^-4)
  spherical truncation  error = B/L^2 - sin(2 kF Rc)/(kF^2 V) + O(L^-4)
xi: cubic lattice constant; alpha: Gaussian exponent of the auxiliary function
exp(-alpha q^2)/q^2; Rc = c L: radius of a sphere of volume V;
B = 3/(4 pi kF) [1/c^2 - sum' c^2/(n^2 (n^2-c^2))] over nonzero integer vectors.
"""
from math import isqrt
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, dblquad
from scipy.special import erfc, spherical_jn

pi = np.pi
hartree_ev = physical_constants["Hartree energy in eV"][0]
rs, a, alpha = 2.0, 5.0, 1.0
density = 3 / (4 * pi * rs**3)
kF = (3 * pi**2 * density) ** (1 / 3)
exact = -3 * kF / (4 * pi)
c = (3 / (4 * pi)) ** (1 / 3)

# number of integer vectors with squared length m, for m = 0..M
M = 400000
count = np.zeros(M + 1)
count[0] = 1
for _ in range(3):
    new = count.copy()
    for n in range(1, isqrt(M) + 1):
        new[n * n:] += 2 * count[:M + 1 - n * n]
    count = new
m_all = np.arange(1, M + 1, dtype=float)
w_all = count[1:]


def overlap(q):
    """Overlap fraction of two Fermi spheres displaced by q <= 2 kF."""
    return 1 - 3 * q / (4 * kF) + q**3 / (16 * kF**3)


def shells(L):
    top = min(M, int((kF * L / pi) ** 2))
    return 2 * pi / L * np.sqrt(m_all[:top]), w_all[:top]


def omitted(L):
    q, w = shells(L)
    return -0.5 / L**3 * np.sum(w * 4 * pi / q**2 * overlap(q))


def missing_term(L):
    """Auxiliary-function value of the q=0 term divided by V."""
    q2 = (2 * pi / L) ** 2 * m_all
    lattice = np.sum(w_all * 4 * pi * np.exp(-alpha * q2) / q2) / L**3
    integral = 1 / np.sqrt(pi * alpha)
    return integral - lattice


def auxiliary(L):
    return omitted(L) - 0.5 * missing_term(L)


def truncated(L):
    q, w = shells(L)
    Rc = c * L
    kernel = 4 * pi * (1 - np.cos(q * Rc)) / q**2
    return -0.5 / L**3 * (2 * pi * Rc**2 + np.sum(w * kernel * overlap(q)))


# exact energy from the overlap integral and from the real-space exchange hole
from_overlap = -quad(overlap, 0, 2 * kF)[0] / pi
hole = quad(lambda x: spherical_jn(1, x) ** 2 / x, 1e-9, 200, limit=1000)[0]
from_hole = -0.5 * 36 * pi * (density / 2) / kF**2 * hole
assert abs(from_overlap - exact) < 1e-10
assert abs(from_hole / exact - 1) < 1e-4   # hole integral stops at kF r = 200

# Gaussian-damped integral used by the auxiliary function
radial = quad(lambda q: 2 / pi * np.exp(-alpha * q * q), 0, np.inf)[0]
assert abs(radial - 1 / np.sqrt(pi * alpha)) < 1e-9

# lattice constant: rapidly convergent sum against two damped direct sums
m20, w20 = m_all[:20], w_all[:20]
xi = 3 - np.sum(w20 * (erfc(np.sqrt(pi * m20)) / np.sqrt(m20)
                       + np.exp(-pi * m20) / (pi * m20)))
eps = 1e-3
damp = w_all * np.exp(-eps * m_all)
xi_from_inverse_square = -(np.sum(damp / m_all)
                           - 2 * pi**1.5 / np.sqrt(eps) - eps) / pi
xi_from_inverse = -(np.sum(damp / np.sqrt(m_all)) - 2 * pi / eps)
assert abs(xi_from_inverse_square - xi) < 1e-6
assert abs(xi_from_inverse - xi) < 1e-3    # damping leaves an error of order eps

# integral over the truncation sphere of one image tail, image at distance 1
image = dblquad(lambda u, r: 2 * pi * r / (r * r + 1 - 2 * r * u) ** 2,
                0, c, -1, 1)[0]
image_formula = 2 * pi * c**2 / (1 - c**2)
assert abs(image - image_formula) < 1e-6

image_sum = np.sum(w_all * c**2 / (m_all * (m_all - c**2)))
image_sum += 4 * pi * c**2 / np.sqrt(M + 0.5)   # remainder as an integral
B_aux = -3 * xi / (4 * kF)
B_sph = 3 / (4 * pi * kF) * (1 / c**2 - image_sum)

# error laws against the lattice sums
sizes = [2, 4, 8, 16, 32, 64, 128]
table = {}
res_aux, res_sph, res_sph_no_wave = [], [], []
for N in sizes:
    L = N * a
    eo, ea, es = omitted(L), auxiliary(L), truncated(L)
    errors = np.array([eo, ea, es, ea - B_aux / L**2]) - exact
    table[N] = errors
    if N >= 8:
        assert abs(missing_term(L) - (xi / L - 4 * pi * alpha / L**3)) < 1e-11
        ro = errors[0] - xi / (2 * L) - B_aux / L**2
        ra = errors[1] - B_aux / L**2 - 2 * pi * alpha / L**3
        assert abs(ro) * L**4 < 4
        assert abs(ra) * L**4 < 4
        res_aux.append(abs(ra) * L**4)
    if N >= 16:
        wave = -np.sin(2 * kF * c * L) / (kF**2 * L**3)
        rest = errors[2] - B_sph / L**2
        res_sph.append(abs(rest - wave) * L**4)
        res_sph_no_wave.append(abs(rest) * L**4)
assert max(res_sph) < 40
assert max(res_sph_no_wave) > 100          # the oscillating term is needed
slopes = np.log2(np.abs(table[64] / table[128]))
assert abs(slopes[0] - 1) < 0.02
assert abs(slopes[1] - 2) < 0.05 and abs(slopes[2] - 2) < 0.05


# explicit pair counts on shifted meshes
def mesh_setup(L):
    half = int(kF * L / (2 * pi)) + 1
    P = 4 * half + 2
    f = np.rint(np.fft.fftfreq(P) * P)
    n2 = f[:, None, None]**2 + f[None, :, None]**2 + f[None, None, :]**2
    q2 = (2 * pi / L) ** 2 * n2
    q2[0, 0, 0] = 1.0
    bare = 4 * pi / q2
    cut = bare * (1 - np.cos(np.sqrt(q2) * c * L))
    bare[0, 0, 0] = 0.0
    cut[0, 0, 0] = 2 * pi * (c * L) ** 2
    aux = bare.copy()
    aux[0, 0, 0] = missing_term(L) * L**3
    return half, P, (bare, aux, cut)


def mesh_energies(L, shift, setup):
    half, P, kernels = setup
    n = np.arange(-half, half + 1)
    x, y, z = (n + s for s in shift)
    r2 = x[:, None, None]**2 + y[None, :, None]**2 + z[None, None, :]**2
    occ = (r2 < (kF * L / (2 * pi)) ** 2).astype(float)
    ft = np.fft.rfftn(occ, s=(P, P, P), axes=(0, 1, 2))
    pairs = np.fft.irfftn(np.abs(ft) ** 2, s=(P, P, P), axes=(0, 1, 2))
    e = [-np.sum(pairs * v) / (density * L**6) for v in kernels]
    return np.array(e), int(occ.sum())


scatter, average_gap = {}, {}
for N in (4, 8, 12):
    L = N * a
    setup = mesh_setup(L)
    values, weights = [], []
    for i in range(6):
        for j in range(i, 6):
            for k in range(j, 6):
                shift = [(t + 0.5) / 12 for t in (i, j, k)]
                values.append(mesh_energies(L, shift, setup)[0])
                weights.append({1: 1, 2: 3, 3: 6}[len({i, j, k})])
    values, weights = np.array(values), np.array(weights) / sum(weights)
    mean = weights @ values
    formula = np.array([omitted(L), auxiliary(L), truncated(L)])
    average_gap[N] = np.max(np.abs(mean - formula))
    assert average_gap[N] < 5e-4           # finite set of offsets
    scatter[N] = np.sqrt(weights @ (values[:, 1] - mean[1]) ** 2)
    assert 0.3 < scatter[N] * kF * L**2 < 8

# smallest mesh from which the error stays below 1 mHa
target = 1e-3
small = range(1, 41)
need_aux = 1 + max(N for N in small if abs(auxiliary(N * a) - exact) > target)
need_sph = 1 + max(N for N in small if abs(truncated(N * a) - exact) > target)
need_omit = 1 + max(N for N in range(240, 321)
                    if abs(omitted(N * a) - exact) > target)
assert need_aux < 40 and need_sph < 40 and 241 < need_omit < 320

print(f"r_s = {rs:.1f} bohr, a = {a:.1f} bohr, alpha = {alpha:.1f} bohr^2")
print(f"density = {density:.6f} bohr^-3")
print(f"kF = {kF:.6f} bohr^-1")
print(f"exact energy = {exact:.6f} Ha = {exact * hartree_ev:.4f} eV")
print(f"exact energy from real-space hole = {from_hole:.6f} Ha")
print(f"xi = {xi:.6f} (dimensionless)")
print(f"xi from damped 1/n^2 sum = {xi_from_inverse_square:.6f}")
print(f"xi from damped 1/n sum = {xi_from_inverse:.4f}")
print(f"c = Rc/L = {c:.6f}, 1/c^2 = {1 / c**2:.4f}")
print(f"image lattice sum = {image_sum:.4f} (dimensionless)")
print(f"1/L coefficient, omitted = {xi / 2:.4f} Ha bohr")
print(f"1/L^2 coefficient, auxiliary = {B_aux:.4f} Ha bohr^2")
print(f"1/L^2 coefficient, truncation = {B_sph:.4f} Ha bohr^2")
L = 8 * a
print(f"N=8: L = {L:.1f} bohr, Rc = {c * L:.4f} bohr")
print(f"N=8: xi/L = {xi / L:.6f} Ha")
print(f"N=8: auxiliary q=0 term v0/V = {missing_term(L):.6f} Ha")
print(f"N=8: truncated q=0 term/V = {2 * pi * c**2 / L:.6f} Ha")
print(f"N=8: energy, omitted = {omitted(L):.6f} Ha")
print(f"N=8: energy, auxiliary = {auxiliary(L):.6f} Ha")
print(f"N=8: energy, truncation = {truncated(L):.6f} Ha")
print(f"N=8: B/L^2, auxiliary = {1e3 * B_aux / L**2:.4f} mHa")
print(f"N=8: 2 pi alpha/L^3 = {1e3 * 2 * pi * alpha / L**3:.4f} mHa")
print(f"N=8: B/L^2, truncation = {1e3 * B_sph / L**2:.4f} mHa")
wave8 = -np.sin(2 * kF * c * L) / (kF**2 * L**3)
print(f"N=8: oscillating term, truncation = {1e3 * wave8:.4f} mHa")
print("errors in mHa: N, omitted, auxiliary, truncation,")
print("  auxiliary with Fermi-surface term added back")
for N in sizes:
    t = 1e3 * table[N]
    print(f"{N:4d} {t[0]:11.5f} {t[1]:11.5f} {t[2]:11.5f} {t[3]:11.5f}")
print("local exponents in 1/L between N=64 and N=128:")
print(f"  omitted {slopes[0]:.3f}, auxiliary {slopes[1]:.3f}, "
      f"truncation {slopes[2]:.3f}")
print(f"largest L^4 residual, auxiliary = {max(res_aux):.2f} Ha bohr^4")
print(f"largest L^4 residual, truncation = {max(res_sph):.2f} Ha bohr^4")
print(f"  same without oscillating term = {max(res_sph_no_wave):.1f} Ha bohr^4")
print("smallest N with error staying below 1 mHa (N up to 320 or 40):")
print(f"  omitted {need_omit}, auxiliary {need_aux}, truncation {need_sph}")
print("shifted meshes: N, rms scatter (mHa), gap of mean to formula (mHa)")
for N in scatter:
    print(f"{N:4d} {1e3 * scatter[N]:9.4f} {1e3 * average_gap[N]:9.4f}")
gamma, points = mesh_energies(L, (0, 0, 0), mesh_setup(L))
print(f"Gamma-centred N=8: occupied points = {points}, "
      f"mean = {density * L**3 / 2:.2f}")
g = 1e3 * (gamma - exact)
print("Gamma-centred N=8 errors (mHa), fixed kF, per mean electron number:")
print(f"  omitted {g[0]:.3f}, auxiliary {g[1]:.3f}, truncation {g[2]:.3f}")
print("no test failed")
```

Output:

```
r_s = 2.0 bohr, a = 5.0 bohr, alpha = 1.0 bohr^2
density = 0.029842 bohr^-3
kF = 0.959579 bohr^-1
exact energy = -0.229083 Ha = -6.2337 eV
exact energy from real-space hole = -0.229077 Ha
xi = 2.837297 (dimensionless)
xi from damped 1/n^2 sum = 2.837297
xi from damped 1/n sum = 2.8370
c = Rc/L = 0.620350, 1/c^2 = 2.5985
image lattice sum = 8.2277 (dimensionless)
1/L coefficient, omitted = 1.4186 Ha bohr
1/L^2 coefficient, auxiliary = -2.2176 Ha bohr^2
1/L^2 coefficient, truncation = -1.4005 Ha bohr^2
N=8: L = 40.0 bohr, Rc = 24.8140 bohr
N=8: xi/L = 0.070932 Ha
N=8: auxiliary q=0 term v0/V = 0.070736 Ha
N=8: truncated q=0 term/V = 0.060450 Ha
N=8: energy, omitted = -0.195002 Ha
N=8: energy, auxiliary = -0.230370 Ha
N=8: energy, truncation = -0.229952 Ha
N=8: B/L^2, auxiliary = -1.3860 mHa
N=8: 2 pi alpha/L^3 = 0.0982 mHa
N=8: B/L^2, truncation = -0.8753 mHa
N=8: oscillating term, truncation = 0.0081 mHa
errors in mHa: N, omitted, auxiliary, truncation,
  auxiliary with Fermi-surface term added back
   2   119.70483   -15.87686   -13.24441     6.29925
   4    65.39099    -4.75605    -3.39322     0.78798
   8    34.08047    -1.28757    -0.86974     0.09843
  16    17.38666    -0.33418    -0.22068     0.01232
  32     8.77993    -0.08509    -0.05496     0.00153
  64     4.41162    -0.02146    -0.01365     0.00019
 128     2.21122    -0.00539    -0.00342     0.00002
local exponents in 1/L between N=64 and N=128:
  omitted 0.996, auxiliary 1.994, truncation 1.996
largest L^4 residual, auxiliary = 1.96 Ha bohr^4
largest L^4 residual, truncation = 8.83 Ha bohr^4
  same without oscillating term = 688.9 Ha bohr^4
smallest N with error staying below 1 mHa (N up to 320 or 40):
  omitted 284, auxiliary 10, truncation 8
shifted meshes: N, rms scatter (mHa), gap of mean to formula (mHa)
   4    8.0412    0.1847
   8    1.8728    0.0995
  12    0.8210    0.0613
Gamma-centred N=8: occupied points = 949, mean = 954.93
Gamma-centred N=8 errors (mHa), fixed kF, per mean electron number:
  omitted 35.890, auxiliary 0.741, truncation 1.238
no test failed
```
